# Why trifluoromethyl groups can raise the volatility of copper(II) acetylacetonate: a program that tests the result

```python
"""Why CF3 groups can make a copper(II) beta-diketonate more volatile.

Results under test:
  classical vapour pressure of a harmonic molecular solid has no mass in it;
  contact dispersion = C6/d^6 = (pi^2/48) * omega * (alpha/V)^2;
  CF4 has a lower alpha/V than CH4, while the heavy control CCl4 does not;
  flat cores lose attraction quickly when bulky rims hold them apart.
Symbols: alpha = dipole polarisability, V = volume inside a density envelope,
C6 = dispersion coefficient, omega = 4*C6/(3*alpha^2), d = contact distance,
L = cohesive energy of the solid per molecule. Atomic units inside the
molecular routines; eV, angstrom, Torr and K in the printed output.
The core/rim energies, springs and spacings are round model parameters.
"""
import os
os.environ["OMP_NUM_THREADS"] = "1"
os.environ["OPENBLAS_NUM_THREADS"] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, lib
from pyscf.data import elements

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
AUX = "def2-universal-jkfit"
BOND = {"H": 1.09, "F": 1.32, "Cl": 1.77}


def tetrahedral(ligand, basis):
    corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    atoms = [("C", (0.0, 0.0, 0.0))]
    atoms += [(ligand, tuple(BOND[ligand] * c / np.sqrt(3))) for c in corners]
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def run_hf(mol, field=0.0):
    mf = scf.RHF(mol).density_fit(auxbasis=AUX)
    mf.conv_tol = 1e-9
    z = mol.intor("int1e_r")[2]
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc") + field * z
    mf.get_hcore = lambda *args: h
    mf.kernel()
    assert mf.converged
    return mf


def finite_field_alpha(mol, field=0.003):
    # Tetrahedral symmetry removes the zero-field dipole and the term in F^2.
    mf = run_hf(mol, field)
    dm = mf.make_rdm1()
    return -np.sum(dm * mol.intor("int1e_r")[2]) / field, dm


def envelope_volumes(mol, dm, step):
    half = 7.5
    axis = np.arange(-half, half, step)
    grid = np.array(np.meshgrid(axis + 0.03, axis + 0.11, axis + 0.07,
                                indexing="ij")).reshape(3, -1).T
    rho = np.empty(len(grid))
    for start in range(0, len(grid), 10000):
        ao = mol.eval_gto("GTOval_sph", grid[start:start + 10000])
        rho[start:start + 10000] = np.einsum("gi,gi->g", ao @ dm, ao)
    inside = rho > 0.001
    assert np.abs(grid[inside]).max() < half - step
    return inside.sum() * step**3, (rho > 0.002).sum() * step**3


def response_matrices(mol, n_core):
    mf = run_hf(mol)
    n_occ = mol.nelectron // 2
    co, cv = mf.mo_coeff[:, n_core:n_occ], mf.mo_coeff[:, n_occ:]
    b = np.vstack([lib.unpack_tril(x) for x in mf.with_df.loop()])
    half_v = b @ cv
    bov, bvv = co.T @ half_v, cv.T @ half_v
    boo = co.T @ (b @ co)
    no, nv = co.shape[1], cv.shape[1]
    size = no * nv
    flat = bov.reshape(len(b), size)
    coulomb = flat.T @ flat
    swap = coulomb.reshape(no, nv, no, nv).transpose(0, 3, 2, 1)
    swap = swap.reshape(size, size)
    exchange = np.tensordot(boo, bvv, axes=(0, 0))
    exchange = exchange.transpose(0, 2, 1, 3).reshape(size, size)
    gap = (mf.mo_energy[None, n_occ:] - mf.mo_energy[n_core:n_occ, None])
    gap = np.diag(gap.ravel())
    plus = gap + 4 * coulomb - exchange - swap
    minus = gap - exchange + swap
    dip = (co.T @ mol.intor("int1e_r")[2] @ cv).ravel()
    return plus @ minus, minus, dip


def alpha_imaginary(matrices, u):
    product, minus, dip = matrices
    shifted = product.copy()
    shifted[np.diag_indices_from(shifted)] += u * u
    return 4 * dip @ (minus @ np.linalg.solve(shifted, dip))


def casimir_polder(alpha_function, points=8, scale=0.6):
    t, w = np.polynomial.legendre.leggauss(points)
    u = scale * (1 + t) / (1 - t)
    weights = w * 2 * scale / (1 - t)**2
    return 3 / np.pi * sum(q * alpha_function(x)**2
                           for x, q in zip(u, weights))


# Coupled oscillators: exact zero-point energy against the London formula.
w0, a0, sep = 0.6, 16.0, 40.0
tensor = np.diag([1.0, 1.0, -2.0]) / sep**3
dynamical = w0**2 * np.block([[np.eye(3), a0 * tensor],
                              [a0 * tensor, np.eye(3)]])
shift = 0.5 * np.sqrt(np.linalg.eigvalsh(dynamical)).sum() - 3 * w0
assert np.isclose(shift, -0.75 * w0 * a0**2 / sep**6, rtol=1e-4)
lorentz = casimir_polder(lambda u: a0 / (1 + (u / w0)**2), 12, 0.9)
assert np.isclose(lorentz, 0.75 * w0 * a0**2, rtol=1e-4)

# Molecular polarisabilities, volumes and dispersion coefficients.
data = {}
for ligand in ("H", "F", "Cl"):
    mol = tetrahedral(ligand, "aug-cc-pvdz")
    alpha, dm = finite_field_alpha(mol)
    vol, vol_tight = envelope_volumes(mol, dm, 0.35)
    vol_coarse = envelope_volumes(mol, dm, 0.45)[0]
    mesh_shift = vol_coarse / vol - 1
    assert abs(mesh_shift) < 0.03
    data[ligand] = dict(alpha=alpha, V=vol, tight=vol_tight, mesh=mesh_shift)
for ligand, n_core in (("H", 1), ("F", 5)):
    item = data[ligand]
    mats = response_matrices(tetrahedral(ligand, "aug-cc-pvdz"), n_core)
    static = alpha_imaginary(mats, 0.0)
    # Frozen 1s shells and the finite field leave a difference well below 1%.
    assert np.isclose(static, item["alpha"], rtol=0.01)
    item["response"] = static
    item["C6"] = casimir_polder(lambda u: alpha_imaginary(mats, u))
    if ligand == "H":
        fine = casimir_polder(lambda u: alpha_imaginary(mats, u), 16)
        frequency_shift = item["C6"] / fine - 1
        assert abs(frequency_shift) < 0.005
    small = response_matrices(tetrahedral(ligand, "def2-svpd"), n_core)
    c6_small = casimir_polder(lambda u: alpha_imaginary(small, u))
    item["C6shift"] = item["C6"] / c6_small - 1
    assert abs(item["C6shift"]) < 0.15
    big = finite_field_alpha(tetrahedral(ligand, "aug-cc-pvtz"))[0]
    item["alphashift"] = big / item["alpha"] - 1
    assert abs(item["alphashift"]) < 0.05
    item["omega"] = 4 * item["C6"] / (3 * static**2)
    item["d"] = (6 * item["V"] / np.pi)**(1 / 3)
    item["contact"] = item["C6"] / item["d"]**6
    by_density = np.pi**2 / 48 * item["omega"] * (static / item["V"])**2
    assert np.isclose(item["contact"], by_density, rtol=1e-10)
for volume_name in ("V", "tight"):
    density = {k: v["alpha"] / v[volume_name] for k, v in data.items()}
    assert density["F"] < density["H"] < density["Cl"]
rim_ratio = data["F"]["contact"] / data["H"]["contact"]


def shell_factor(radius, distance):
    """Average of (distance/r)^6 between points on two spherical shells."""
    t, w = np.polynomial.legendre.leggauss(40)
    s2 = distance**2 + radius**2 + 2 * distance * radius * t
    value = (s2 + radius**2) / (s2 - radius**2)**4
    return distance**6 * 0.5 * np.sum(w * value)


t, w = np.polynomial.legendre.leggauss(14)
phi = 2 * np.pi * np.arange(24) / 24
sphere = np.array([[np.sqrt(1 - c*c) * np.cos(p),
                    np.sqrt(1 - c*c) * np.sin(p), c] for c in t for p in phi])
sphere_w = np.repeat(w / 2, 24) / 24
gap_vec = np.array([0, 0, 4.8]) + 1.3 * (sphere[:, None] - sphere[None])
direct = 4.8**6 * np.einsum("i,j,ij->", sphere_w, sphere_w,
                            np.sum(gap_vec**2, axis=2)**-3)
assert np.isclose(direct, shell_factor(1.3, 4.8), rtol=2e-3)
d_h, d_f = data["H"]["d"] * BOHR, data["F"]["d"] * BOHR
factor_f = shell_factor(BOND["F"], d_f)
factor_h = shell_factor(BOND["H"], d_h)
factor_mid = shell_factor(BOND["H"] / 2, d_h)
rim_cases = {"centres": rim_ratio,
             "outer nuclei": rim_ratio * factor_f / factor_h,
             "F nuclei, CH midpoints": rim_ratio * factor_f / factor_mid}


def disc_attraction(h, radius):
    """Pair integral of r^-6 for two facing discs of unit surface density."""
    def integrand(s):
        overlap = (2 * radius**2 * np.arccos(s / (2 * radius))
                   - s / 2 * np.sqrt(4 * radius**2 - s**2))
        return 2 * np.pi * s * overlap / (h*h + s*s)**3
    middle = min(10 * h, radius)
    return (quad(integrand, 0, middle)[0]
            + quad(integrand, middle, 2 * radius)[0])


core_radius, h_methyl, h_fluoro = 3.0, 3.4, 3.8
t, w = np.polynomial.legendre.leggauss(24)
r = core_radius * (t + 1) / 2
rw = core_radius * w / 2 * r
angle = 2 * np.pi * np.arange(48) / 48
s2 = (r[:, None, None]**2 + r[None, :, None]**2
      - 2 * r[:, None, None] * r[None, :, None] * np.cos(angle))
direct = (2 * np.pi)**2 * np.einsum(
    "i,j,ij->", rw, rw, ((h_methyl**2 + s2)**-3).mean(axis=2))
assert np.isclose(direct, disc_attraction(h_methyl, core_radius), rtol=1e-5)
wide = disc_attraction(h_methyl, 1000.0)
assert np.isclose(wide, np.pi**2 * 1000.0**2 / (2 * h_methyl**4), rtol=0.005)
core_factor = (disc_attraction(h_fluoro, core_radius)
               / disc_attraction(h_methyl, core_radius))
exponent = -np.log(core_factor) / np.log(h_fluoro / h_methyl)
assert 4 < exponent < 6

# Vapour pressure: configuration integrals and full quantum partition sums.
temperature, k_trans, k_lib, symmetry = 350.0, 1.0, 10.0, 4
kt = const.k * temperature
kt_ev = kt / const.e


def pressure_classical(energy, softness=1.0):
    v_trans = (2 * np.pi * kt_ev / (softness * k_trans))**1.5 * 1e-30
    v_lib = (2 * np.pi * kt_ev / (softness * k_lib))**1.5
    return (kt * 8 * np.pi**2 / symmetry / (v_trans * v_lib)
            * np.exp(-energy / kt_ev) / const.torr)


def pressure_quantum(energy, mass_u, gyration):
    mass = mass_u * const.atomic_mass
    inertia = mass * (gyration * 1e-10)**2
    gas = (mass * kt / (2 * np.pi * const.hbar**2))**1.5
    gas *= (8 * np.pi**2 / symmetry
            * (inertia * kt / (2 * np.pi * const.hbar**2))**1.5)
    solid = 1.0
    for spring, load in ((k_trans * const.e * 1e20, mass),
                         (k_lib * const.e, inertia)):
        x = const.hbar * np.sqrt(spring / load) / kt
        levels = np.exp(-x * (np.arange(2000) + 0.5)).sum()
        solid *= levels**3
    return kt * gas / solid * np.exp(-energy / kt_ev) / const.torr


def molar_mass(formula):
    return sum(n * elements.MASSES[elements.charge(s)]
               for s, n in formula.items())


mass_h = molar_mass({"Cu": 1, "C": 10, "H": 14, "O": 4})
mass_f = molar_mass({"Cu": 1, "C": 10, "H": 2, "F": 12, "O": 4})
core_energy, rim_energy = 0.70, 0.45
energy_h = core_energy + rim_energy
p_h = pressure_classical(energy_h)
quantum_h = pressure_quantum(energy_h, mass_h, 3.5) / p_h
quantum_f = pressure_quantum(energy_h, mass_f, 4.5) / p_h
assert abs(quantum_h - 1) < 0.01 and abs(quantum_f - 1) < 0.01
critical_rim = (energy_h - core_energy * core_factor) / rim_energy
energy_f = core_energy * core_factor + rim_energy * rim_ratio
p_f = pressure_classical(energy_f)
p_soft = pressure_classical(energy_f, energy_f / energy_h)


# Potential beyond oxygen on the C=O axis of acetone and hexafluoroacetone.
def ketone(ligand, basis):
    co, cc, cx = (1.21, 1.51, 1.09) if ligand == "H" else (1.19, 1.55, 1.33)
    atoms = [("C", (0, 0, 0)), ("O", (0, 0, co))]
    theta = np.deg2rad(121.5)
    for side in (-1, 1):
        axis = np.array([0, side * np.sin(theta), np.cos(theta)])
        e1 = np.array([0, 0, 1]) - axis[2] * axis
        e1 /= np.linalg.norm(e1)
        e2 = np.array([1.0, 0, 0])
        atoms.append(("C", tuple(cc * axis)))
        for p in np.deg2rad([0, 120, 240]):
            direction = axis / 3 + np.sqrt(8) / 3 * (
                np.cos(p) * e1 + np.sin(p) * e2)
            atoms.append((ligand, tuple(cc * axis + cx * direction)))
    return gto.M(atom=atoms, basis=basis, verbose=0), co


def oxygen_potential(ligand, basis):
    mol, co = ketone(ligand, basis)
    dm = run_hf(mol).make_rdm1()
    point = np.array([0, 0, (co + 2.5) / BOHR])
    with mol.with_rinv_orig(point):
        electronic = np.sum(dm * mol.intor("int1e_rinv"))
    distances = np.linalg.norm(mol.atom_coords() - point, axis=1)
    return (np.sum(mol.atom_charges() / distances) - electronic) * HARTREE


potential = {x: oxygen_potential(x, "6-31+g*") for x in ("H", "F")}
potential_small = {x: oxygen_potential(x, "6-31g*") for x in ("H", "F")}
for values in (potential, potential_small):
    assert values["H"] < 0 and abs(values["F"]) < abs(values["H"])

print("HF level; aug-cc-pVDZ; envelope 0.001 electron/bohr^3")
for x in ("H", "F", "Cl"):
    q = data[x]
    print(f"C{x}4: alpha {q['alpha']*BOHR**3:.3f} A^3, "
          f"V {q['V']*BOHR**3:.2f} A^3, alpha/V {q['alpha']/q['V']:.4f}")
    print(f"C{x}4: alpha/V at 0.002 envelope {q['alpha']/q['tight']:.4f}; "
          f"volume mesh shift {100*q['mesh']:.2f} %")
for x in ("H", "F"):
    q = data[x]
    print(f"C{x}4: C6 {q['C6']*HARTREE*BOHR**6:.2f} eV A^6, "
          f"omega {q['omega']*HARTREE:.2f} eV")
    print(f"C{x}4: d {q['d']*BOHR:.3f} A, "
          f"C6/d^6 {q['contact']*HARTREE:.5f} eV")
    print(f"C{x}4: response alpha {q['response']*BOHR**3:.3f} A^3")
    print(f"C{x}4 basis shifts: alpha DZ to TZ {100*q['alphashift']:.2f} %, "
          f"C6 SVPD to DZ {100*q['C6shift']:.2f} %")
print(f"CH4 C6 shift, 8 against 16 frequencies: {100*frequency_shift:.4f} %")
for name, key in (("alpha", "alpha"), ("volume", "V"),
                  ("omega", "omega"), ("C6", "C6")):
    print(f"CF4/CH4 ratio of {name}: {data['F'][key]/data['H'][key]:.3f}")
print(f"CF4/CH4 ratio of alpha/V: "
      f"{data['F']['alpha']*data['H']['V']/data['F']['V']/data['H']['alpha']:.3f}")
print(f"Shell factors: F nuclei {factor_f:.3f}, H nuclei {factor_h:.3f}, "
      f"CH midpoints {factor_mid:.3f}")
print(f"Model T {temperature:.0f} K, kT {kt_ev:.5f} eV, symmetry {symmetry}")
print(f"Springs: {k_trans:.1f} eV/A^2 and {k_lib:.1f} eV/rad^2")
print(f"Core disc radius {core_radius:.1f} A; spacings "
      f"{h_methyl:.1f} and {h_fluoro:.1f} A")
print(f"Core attraction factor {core_factor:.4f}; "
      f"effective exponent {exponent:.3f}")
print(f"Methyl model: core {core_energy:.2f} eV, rim {rim_energy:.2f} eV, "
      f"L {energy_h:.2f} eV")
print(f"Methyl model vapour pressure: {p_h:.3e} Torr")
for name, ratio in rim_cases.items():
    e = core_energy * core_factor + rim_energy * ratio
    p = pressure_classical(e)
    print(f"Fluoro, {name}: rim ratio {ratio:.3f}, L {e:.3f} eV")
    print(f"  pressure {p:.3e} Torr, gain {p/p_h:.3e}")
e_same = core_energy + rim_energy * rim_ratio
print(f"Fluoro, centres, spacing unchanged: L {e_same:.3f} eV, "
      f"gain {pressure_classical(e_same)/p_h:.3e}")
print(f"Critical rim ratio for no gain: {critical_rim:.3f}")
print(f"Softer springs multiply fluoro pressure by {p_soft/p_f:.3f}")
print(f"Masses: Cu(acac)2 {mass_h:.2f} u, Cu(hfac)2 {mass_f:.2f} u")
print(f"Quantum/classical pressure at same L: "
      f"{quantum_h:.6f} and {quantum_f:.6f}")
for x, name in (("H", "Acetone"), ("F", "Hexafluoroacetone")):
    print(f"{name}: potential 2.5 A beyond O {potential[x]:.3f} V; "
          f"diffuse-basis shift {potential[x]-potential_small[x]:.3f} V")
    print(f"  energy of a +0.1 e probe {0.1*potential[x]:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
HF level; aug-cc-pVDZ; envelope 0.001 electron/bohr^3
CH4: alpha 2.374 A^3, V 41.65 A^3, alpha/V 0.0570
CH4: alpha/V at 0.002 envelope 0.0734; volume mesh shift 1.37 %
CF4: alpha 2.439 A^3, V 59.58 A^3, alpha/V 0.0409
CF4: alpha/V at 0.002 envelope 0.0486; volume mesh shift -0.20 %
CCl4: alpha 9.551 A^3, V 129.27 A^3, alpha/V 0.0739
CCl4: alpha/V at 0.002 envelope 0.0903; volume mesh shift 0.56 %
CH4: C6 70.26 eV A^6, omega 16.64 eV
CH4: d 4.301 A, C6/d^6 0.01110 eV
CH4: response alpha 2.373 A^3
CH4 basis shifts: alpha DZ to TZ 0.42 %, C6 SVPD to DZ 4.11 %
CF4: C6 128.94 eV A^6, omega 28.94 eV
CF4: d 4.846 A, C6/d^6 0.00996 eV
CF4: response alpha 2.437 A^3
CF4 basis shifts: alpha DZ to TZ 2.77 %, C6 SVPD to DZ 1.47 %
CH4 C6 shift, 8 against 16 frequencies: 0.0001 %
CF4/CH4 ratio of alpha: 1.027
CF4/CH4 ratio of volume: 1.430
CF4/CH4 ratio of omega: 1.739
CF4/CH4 ratio of C6: 1.835
CF4/CH4 ratio of alpha/V: 0.718
Shell factors: F nuclei 2.491, H nuclei 2.151, CH midpoints 1.182
Model T 350 K, kT 0.03016 eV, symmetry 4
Springs: 1.0 eV/A^2 and 10.0 eV/rad^2
Core disc radius 3.0 A; spacings 3.4 and 3.8 A
Core attraction factor 0.5877; effective exponent 4.778
Methyl model: core 0.70 eV, rim 0.45 eV, L 1.15 eV
Methyl model vapour pressure: 9.172e-05 Torr
Fluoro, centres: rim ratio 0.897, L 0.815 eV
  pressure 6.096e+00 Torr, gain 6.647e+04
Fluoro, outer nuclei: rim ratio 1.039, L 0.879 eV
  pressure 7.330e-01 Torr, gain 7.992e+03
Fluoro, F nuclei, CH midpoints: rim ratio 1.891, L 1.262 eV
  pressure 2.219e-06 Torr, gain 2.419e-02
Fluoro, centres, spacing unchanged: L 1.104 eV, gain 4.648e+00
Critical rim ratio for no gain: 1.641
Softer springs multiply fluoro pressure by 0.356
Masses: Cu(acac)2 261.76 u, Cu(hfac)2 477.65 u
Quantum/classical pressure at same L: 1.003993 and 1.001798
Acetone: potential 2.5 A beyond O -1.094 V; diffuse-basis shift -0.066 V
  energy of a +0.1 e probe -0.1094 eV
Hexafluoroacetone: potential 2.5 A beyond O -0.378 V; diffuse-basis shift 0.024 V
  energy of a +0.1 e probe -0.0378 eV
ALL CHECKS PASSED
```
